# Transport and Quantum Lifetimes in Graphene, Bilayer Graphene and Weyl Nodes: a numerical check

```python
# Result under test: for weak scalar impurities, short-ranged on the scale of the
# Fermi wavelength but not coupling different valleys or nodes,
#   tau_tr / tau_q = 1 / (1 - <F cos>/<F>) = 2 (monolayer graphene),
#   1 (two-band bilayer graphene), 3/2 (Weyl node).
# F: squared spinor overlap; cos: cosine of the scattering angle; <>: angular mean.
# tau_q: quantum lifetime; tau_tr: transport lifetime; W = n_imp * u0**2;
# hv: hbar times velocity (eV nm); gamma1: interlayer coupling (eV);
# nu: density of states per spin and valley, or per node.
# Energies in eV, lengths in nm; times inside the functions are in hbar/eV.
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag

sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
pi = np.pi


def comp(k, i):
    return np.asarray(k)[..., i, None, None]


def linear_cone(velocities, matrices):
    return lambda k: sum(v * comp(k, i) * m
                         for i, (v, m) in enumerate(zip(velocities, matrices)))


def bilayer_two_band(hv, gamma1):
    c = hv**2 / gamma1
    return lambda k: -c * ((comp(k, 0)**2 - comp(k, 1)**2) * sx
                           + 2 * comp(k, 0) * comp(k, 1) * sy)


def bilayer_four_band(hv, gamma1, hv3):
    # basis: A1, B1, A2, B2; B1 and A2 are the dimer sites
    mx, my, m0 = (np.zeros((4, 4), complex) for _ in range(3))
    mx[0, 1] = mx[2, 3] = hv
    my[0, 1] = my[2, 3] = -1j * hv
    mx[0, 3], my[0, 3] = hv3, 1j * hv3
    m0[1, 2] = gamma1
    mx, my, m0 = (m + m.conj().T for m in (mx, my, m0))
    return lambda k: comp(k, 0) * mx + comp(k, 1) * my + m0


def directions(dim, n_phi, n_cos):
    phi = 2 * pi * (np.arange(n_phi) + 0.5) / n_phi
    if dim == 2:
        return (np.column_stack([np.cos(phi), np.sin(phi)]),
                np.full(n_phi, 2 * pi / n_phi))
    c, wc = np.polynomial.legendre.leggauss(n_cos)
    cc, pp = np.meshgrid(c, phi, indexing="ij")
    s = np.sqrt(1 - cc**2)
    unit = np.stack([s * np.cos(pp), s * np.sin(pp), cc], axis=-1).reshape(-1, 3)
    return unit, np.repeat(wc, n_phi) * 2 * pi / n_phi


def fermi_surface(ham, energy, dim, band, k_max):
    """States, velocities and density-of-states weights on the Fermi surface."""
    unit, solid = directions(dim, 72 if dim == 2 else 24, 14)
    low, high = np.zeros(len(unit)), np.full(len(unit), k_max)
    for _ in range(55):
        mid = (low + high) / 2
        below = np.linalg.eigvalsh(ham(mid[:, None] * unit))[:, band] < energy
        low, high = np.where(below, mid, low), np.where(below, high, mid)
    radius = (low + high) / 2
    k = radius[:, None] * unit
    psi = np.linalg.eigh(ham(k))[1][:, :, band]
    vel = np.zeros_like(k)
    for i in range(dim):
        step = np.eye(dim)[i] * 1e-3
        dh = (ham(k + step) - ham(k - step)) / 2e-3
        vel[:, i] = np.einsum("ia,iab,ib->i", psi.conj(), dh, psi).real
    weight = radius**(dim - 1) * solid / np.sum(unit * vel, axis=1)
    return k, psi, vel, weight / (2 * pi)**dim


def join(s1, s2):
    return (np.vstack([s1[0], s2[0]]), block_diag(s1[1], s2[1]),
            np.vstack([s1[2], s2[2]]), np.concatenate([s1[3], s2[3]]))


def boltzmann(surface, strength, vertex=None, reach=0.0, axis=0):
    """Solve the linearized Boltzmann equation without assuming 1 - cos."""
    k, psi, vel, weight = surface
    if vertex is None:
        vertex = np.eye(psi.shape[1])
    prob = np.abs(psi.conj() @ vertex @ psi.T)**2
    q2 = np.sum((k[:, None, :] - k[None, :, :])**2, axis=2)
    rate = 2 * pi * strength * prob * np.exp(-q2 * reach**2) * weight[None, :]
    out = rate.sum(axis=1)
    v = vel[:, axis]
    g = np.linalg.lstsq(np.diag(out) - rate, v, rcond=1e-10)[0]
    norm = np.sum(weight * v**2)
    tau_q = np.sum(weight * v**2 / out) / norm
    sigma = np.sum(weight * v * g)
    return tau_q, sigma / norm, sigma


def ratio_of(*args, **kwargs):
    tau_q, tau_tr, _ = boltzmann(*args, **kwargs)
    return tau_tr / tau_q


def ladder(ham, k_f, e_f, dim, cutoff):
    """Local Green function and first vertex correction, units of k_f and e_f."""
    width = 1e-4
    t = np.linspace(-np.arcsinh(1 / width), np.arcsinh((cutoff - 1) / width), 4001)
    k = 1 + width * np.sinh(t)
    w = width * np.cosh(t) * (t[1] - t[0]) * k**(dim - 1) / (2 * pi)**dim
    w[[0, -1]] /= 2
    local, corr = np.zeros((2, 2), complex), np.zeros((2, 2), complex)
    step = np.eye(dim)[0] * 1e-3
    for unit, solid in zip(*directions(dim, 8, 4)):
        q = k[:, None] * unit
        vx = (ham(k_f * (q + step)) - ham(k_f * (q - step))) / (2e-3 * e_f)
        g_r = np.linalg.inv((1 + 1j * width) * np.eye(2) - ham(k_f * q) / e_f)
        g_a = g_r.conj().transpose(0, 2, 1)
        local += solid * np.einsum("k,kab->ab", w, g_r)
        corr += solid * np.einsum("k,kab->ab", w, g_r @ vx @ g_a)
    strength = width / (-np.trace(local).imag / 2)
    return local, strength * corr


# ---- average over random impurity positions (statistical error about 1.6 %)
rng = np.random.default_rng(7)
pos = rng.random((4000, 200, 2))
phase_sum = np.exp(2j * pi * (pos[..., 0] + 2 * pos[..., 1])).sum(axis=1)
structure = np.mean(np.abs(phase_sum)**2) / 200
assert abs(structure - 1) < 0.07

# ---- inputs
ps = const.hbar / const.e * 1e12                 # hbar/eV in ps
mob = const.e / const.hbar * 1e-18 * 1e4         # nm^2 e/hbar in cm2/Vs
kb = const.k / const.e
hv = const.hbar * 1e6 / const.e * 1e9
hv_w = const.hbar * 3e5 / const.e * 1e9
gamma1, reach, temp = 0.38, 0.5, 10.0
n2, ni2, u2 = 0.01, 0.04, 0.5                    # nm^-2, nm^-2, eV nm^2
n3, ni3, u3 = 0.001, 0.02, 0.3                   # nm^-3, nm^-3, eV nm^3
kf2, kf3 = np.sqrt(pi * n2), (6 * pi**2 * n3)**(1 / 3)
print(f"graphene hbar*v = {hv:.4f} eV nm; gamma1 = {gamma1:.2f} eV")
print(f"Weyl hbar*v = {hv_w:.4f} eV nm")
print(f"2D: carriers {n2*1e14:.1e}, impurities {ni2*1e14:.1e} cm^-2")
print(f"2D impurity strength u0 = {u2:.2f} eV nm^2")
print(f"Weyl: carriers {n3*1e21:.1e}, impurities {ni3*1e21:.1e} cm^-3")
print(f"Weyl impurity strength u0 = {u3:.2f} eV nm^3")
print(f"impurity range a = {reach:.2f} nm; temperature = {temp:.0f} K")
print(f"random positions: <|sum|^2>/N = {structure:.3f} (sampled)")

mono = linear_cone([hv, hv], [sx, sy])
bi = bilayer_two_band(hv, gamma1)
weyl = linear_cone([hv_w] * 3, [sx, sy, sz])
e_m, e_b, e_w = hv * kf2, (hv * kf2)**2 / gamma1, hv_w * kf3
# name, H, dim, kF, EF, Fermi velocity, nu, density, degeneracy, n_imp, u0, ratio
cases = [
    ("monolayer", mono, 2, kf2, e_m, hv, e_m / (2 * pi * hv**2),
     n2, 4, ni2, u2, 2.0),
    ("bilayer", bi, 2, kf2, e_b, 2 * e_b / kf2, gamma1 / (4 * pi * hv**2),
     n2, 4, ni2, u2, 1.0),
    ("Weyl", weyl, 3, kf3, e_w, hv_w, e_w**2 / (2 * pi**2 * hv_w**3),
     n3, 1, ni3, u3, 1.5)]
surfaces = {}
for name, ham, dim, kf, ef, vf, nu, dens, deg, ni, u0, expected in cases:
    surf = fermi_surface(ham, ef, dim, 1, 3 * kf)
    surfaces[name] = surf
    k, psi, vel, weight = surf
    assert abs(weight.sum() / nu - 1) < 1e-6
    cosine = k @ k[0] / (np.linalg.norm(k, axis=1) * np.linalg.norm(k[0]))
    overlap = np.abs(psi.conj() @ psi[0])**2
    formula = cosine**2 if name == "bilayer" else (1 + cosine) / 2
    assert np.max(np.abs(overlap - formula)) < 1e-9
    mean_f = np.sum(weight * overlap) / weight.sum()
    mean_fc = np.sum(weight * overlap * cosine) / weight.sum()
    strength = ni * u0**2
    tau_q, tau_tr, sigma = boltzmann(surf, strength)
    ratio = tau_tr / tau_q
    assert abs(ratio - expected) < 1e-6
    assert abs(1 / (1 - mean_fc / mean_f) - ratio) < 1e-6
    assert abs(1 / tau_q / (pi * strength * nu) - 1) < 1e-6
    mobility = deg * sigma / dens * mob
    assert abs(mobility / (vf * expected / (pi * strength * nu) / kf * mob) - 1) < 1e-6
    # second road: matrix Green functions; finite width and cutoff limit accuracy;
    # for the bilayer the cutoff lies outside the range of the two-band model, so
    # its rate/Born values do not carry over to the four-band bilayer
    cutoff = 1 / (reach * kf)
    local, corr = ladder(ham, kf, ef, dim, cutoff)
    g0 = np.trace(local) / 2
    assert np.max(np.abs(local - g0 * np.eye(2))) < 1e-8
    assert abs(-g0.imag * kf**dim / ef / (pi * nu / 2) - 1) < 3e-3
    if name == "bilayer":
        assert np.max(np.abs(corr)) < 1e-7
        lam = np.max(np.abs(corr))
    else:
        lam = np.trace(sx @ corr).real / 2
        assert np.max(np.abs(corr - lam * sx)) < 1e-7
        assert abs(1 / (1 - lam) - expected) < 3e-3
    if name == "monolayer":
        assert abs(g0.real + np.log(cutoff**2 - 1) / (4 * pi)) < 1e-3
    g_phys = g0 * kf**dim / ef
    born = [abs(1 / (1 - s * u0 * g_phys))**2 for s in (1, -1)]
    finite = ratio_of(surf, strength, reach=reach)
    print(f"{name}: kF = {kf:.4f} nm^-1, EF = {ef:.4f} eV")
    print(f"  nu = {nu:.5f} eV^-1 nm^-{dim}; W = {strength:.5f} eV^2 nm^{dim}")
    print(f"  <F> = {mean_f:.4f}, <F cos> = {abs(mean_fc):.4f}")
    print(f"  hbar/tau_q = {1e3/tau_q:.4f} meV")
    print(f"  tau_q = {tau_q*ps:.3f} ps, tau_tr = {tau_tr*ps:.3f} ps")
    print(f"  ratio = {ratio:.4f}; ladder lambda = {lam:.4f}")
    print(f"  mobility = {mobility:.0f} cm2/Vs; kF*l = {kf*vf*tau_tr:.0f}")
    print(f"  kF*a = {kf*reach:.3f}; ratio at finite range = {finite:.4f}")
    print(f"  rate/Born: {born[0]:.3f} (u0>0), {born[1]:.3f} (u0<0)")
    print(f"  kT/EF = {kb*temp/ef:.4f}")

# ---- atomically sharp defect on one graphene site: both valleys coupled
other_valley = fermi_surface(linear_cone([-hv, hv], [sx, sy]), e_m, 2, 1, 3 * kf2)
site = np.array([1.0, 0, 1.0, 0])
sharp = ratio_of(join(surfaces["monolayer"], other_valley), 0.01,
                 vertex=np.outer(site, site))
assert abs(sharp - 1) < 1e-6
valley_k = 4 * pi / (3 * 0.246)
print(f"single-site graphene defect: ratio = {sharp:.4f}")
print(f"valley separation = {valley_k:.2f} nm^-1 (lattice 0.246 nm)")
print(f"intervalley/intravalley strength per wavevector = {np.exp(-(valley_k*reach)**2):.1e}")

# ---- bilayer: potential on one layer only, remote bands, trigonal warping
one_layer = ratio_of(surfaces["bilayer"], 0.01, vertex=np.diag([1.0, 0.0]))
assert abs(one_layer - 1) < 1e-6


def four_band(density, v3_fraction):
    kf = np.sqrt(pi * density)
    energy = np.sqrt((hv * kf)**2 + gamma1**2 / 4) - gamma1 / 2
    ham = bilayer_four_band(hv, gamma1, v3_fraction * hv)
    return energy, ratio_of(fermi_surface(ham, energy, 2, 2, 3 * kf), 0.01)


e4, ratio4 = four_band(n2, 0.0)
dimer = e4 / (2 * e4 + gamma1)
f0 = (1 - dimer)**2 / 2 + dimer**2
assert abs(1 / (1 - dimer * (1 - dimer) / f0) - ratio4) < 1e-6
e_low, ratio_low = four_band(n2 / 100, 0.0)
assert abs((ratio_low - 1) / (2 * e_low / gamma1) - 1) < 0.02
_, ratio_warp = four_band(n2, 0.1)
print(f"bilayer, impurity on one layer: ratio = {one_layer:.4f}")
print(f"four-band bilayer: EF = {e4:.4f} eV, dimer weight = {dimer:.4f}")
print(f"four-band bilayer: ratio = {ratio4:.4f}")
print(f"same EF with warping v3 = 0.1 v: ratio = {ratio_warp:.4f}")

# ---- Weyl: anisotropic cone and internode scattering
# The partner node has H(-k), and both nodes are taken as separate linear cones.
# At a separation of 1 nm^-1 this fails: 2 kF is 0.78 of the separation, and in a
# smooth two-node model the barrier (0.049 eV) lies below EF (0.077 eV), so the
# Fermi surfaces have merged. The ratio there only illustrates the trend.
aniso = fermi_surface(linear_cone([hv_w, 1.2 * hv_w, 1.5 * hv_w], [sx, sy, sz]),
                      e_w, 3, 1, 3 * kf3)
axes = [ratio_of(aniso, 0.01, axis=i) for i in range(3)]
assert max(abs(r - 1.5) for r in axes) < 1e-4
print("Weyl, velocities 1:1.2:1.5, ratios = "
      + ", ".join(f"{r:.4f}" for r in axes))
partner = fermi_surface(linear_cone([-hv_w] * 3, [sx, sy, sz]), e_w, 3, 1, 3 * kf3)
both = join(surfaces["Weyl"], partner)


def two_node_ratio(eta):
    s = np.sqrt(eta)
    result = ratio_of(both, 0.01, vertex=np.kron([[1, s], [s, 1]], np.eye(2)))
    assert abs(result - 3 * (1 + eta) / (2 + 4 * eta)) < 1e-6
    return result


print(f"Weyl, partner with H(-k), equal internode strength: ratio = {two_node_ratio(1.0):.4f}")
for separation in (4.0, 1.0):
    eta = np.exp(-(separation * reach)**2)
    print(f"separate cones assumed, node separation {separation:.0f} nm^-1: eta = {eta:.3f}, "
          f"ratio = {two_node_ratio(eta):.4f}")

# ---- acoustic phonons in monolayer graphene, equipartition estimate:
# effective W = D^2 kT / (mass density * sound velocity^2), rough parameters;
# at 10 K equipartition fails and gives only an upper limit
deform, mass_density, sound = 18.0, 7.6e-7, 2.0e4
stiffness = mass_density * sound**2 / const.e * 1e-18
print(f"phonons: D = {deform:.0f} eV, rho = {mass_density:.1e} kg/m^2, "
      f"s = {sound:.0e} m/s")
for temperature in (temp, 300.0):
    relative = deform**2 * kb * temperature / stiffness / (ni2 * u2**2)
    print(f"equipartition phonon/impurity rate at {temperature:.0f} K = {relative:.3f}")
print(f"monolayer kT/EF at 300 K = {kb*300/e_m:.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
graphene hbar*v = 0.6582 eV nm; gamma1 = 0.38 eV
Weyl hbar*v = 0.1975 eV nm
2D: carriers 1.0e+12, impurities 4.0e+12 cm^-2
2D impurity strength u0 = 0.50 eV nm^2
Weyl: carriers 1.0e+18, impurities 2.0e+19 cm^-3
Weyl impurity strength u0 = 0.30 eV nm^3
impurity range a = 0.50 nm; temperature = 10 K
random positions: <|sum|^2>/N = 0.997 (sampled)
monolayer: kF = 0.1772 nm^-1, EF = 0.1167 eV
  nu = 0.04286 eV^-1 nm^-2; W = 0.01000 eV^2 nm^2
  <F> = 0.5000, <F cos> = 0.2500
  hbar/tau_q = 1.3464 meV
  tau_q = 0.489 ps, tau_tr = 0.978 ps
  ratio = 2.0000; ladder lambda = 0.4999
  mobility = 83806 cm2/Vs; kF*l = 173
  kF*a = 0.089; ratio at finite range = 2.0158
  rate/Born: 0.903 (u0>0), 1.111 (u0<0)
  kT/EF = 0.0074
bilayer: kF = 0.1772 nm^-1, EF = 0.0358 eV
  nu = 0.06980 eV^-1 nm^-2; W = 0.01000 eV^2 nm^2
  <F> = 0.5000, <F cos> = 0.0000
  hbar/tau_q = 2.1928 meV
  tau_q = 0.300 ps, tau_tr = 0.300 ps
  ratio = 1.0000; ladder lambda = 0.0000
  mobility = 15799 cm2/Vs; kF*l = 33
  kF*a = 0.089; ratio at finite range = 1.0119
  rate/Born: 0.998 (u0>0), 0.996 (u0<0)
  kT/EF = 0.0241
Weyl: kF = 0.3898 nm^-1, EF = 0.0770 eV
  nu = 0.03898 eV^-1 nm^-3; W = 0.00180 eV^2 nm^3
  <F> = 0.5000, <F cos> = 0.1667
  hbar/tau_q = 0.2204 meV
  tau_q = 2.986 ps, tau_tr = 4.479 ps
  ratio = 1.5000; ladder lambda = 0.3331
  mobility = 52379 cm2/Vs; kF*l = 524
  kF*a = 0.195; ratio at finite range = 1.5386
  rate/Born: 0.894 (u0>0), 1.126 (u0<0)
  kT/EF = 0.0112
single-site graphene defect: ratio = 1.0000
valley separation = 17.03 nm^-1 (lattice 0.246 nm)
intervalley/intravalley strength per wavevector = 3.3e-32
bilayer, impurity on one layer: ratio = 1.0000
four-band bilayer: EF = 0.0330 eV, dimer weight = 0.0739
four-band bilayer: ratio = 1.1871
same EF with warping v3 = 0.1 v: ratio = 1.2861
Weyl, velocities 1:1.2:1.5, ratios = 1.5000, 1.5000, 1.5000
Weyl, partner with H(-k), equal internode strength: ratio = 1.0000
separate cones assumed, node separation 4 nm^-1: eta = 0.018, ratio = 1.4735
separate cones assumed, node separation 1 nm^-1: eta = 0.779, ratio = 1.0432
phonons: D = 18 eV, rho = 7.6e-07 kg/m^2, s = 2e+04 m/s
equipartition phonon/impurity rate at 10 K = 0.015
equipartition phonon/impurity rate at 300 K = 0.441
monolayer kT/EF at 300 K = 0.222
ALL CHECKS PASSED
```
